# Contact resistance from a transfer-length structure with shortened gaps: verification in Python

```python
# Result under test: if every made gap is shorter than drawn by d, a transfer-length
# fit against drawn gaps gives a contact resistance too low by S*d/2 per contact.
# S: channel sheet resistance (ohm per square); d: gap offset; T: transfer length;
# C: resistance of one contact times width (ohm um); r: contact resistivity (ohm um2).
# The reference data come from a distributed resistor network of the whole device.
import numpy as np
import mpmath as mp
from scipy.linalg import solve_banded
from scipy.integrate import quad
from scipy.constants import e, h, hbar, k, m_e, epsilon_0

CELL = 1e-3  # network cell length in um (1 nm)


def device_resistance(gap_nm, contact_nm, s_channel, s_contact, r_contact):
    """Resistance times width (ohm um), from Kirchhoff's current law."""
    count = 2 * contact_nm + gap_nm
    sheet = np.full(count, float(s_contact))
    sheet[contact_nm:contact_nm + gap_nm] = s_channel
    link = 2 / (CELL * (sheet[:-1] + sheet[1:]))
    to_metal = np.zeros(count)
    to_metal[:contact_nm] = CELL / r_contact
    to_metal[-contact_nm:] = CELL / r_contact
    bands = np.zeros((3, count))
    bands[0, 1:] = -link
    bands[2, :-1] = -link
    bands[1] = to_metal
    bands[1, :-1] += link
    bands[1, 1:] += link
    source = np.zeros(count)
    source[:contact_nm] = to_metal[:contact_nm]  # first metal at 1 V, second at 0 V
    potential = solve_banded((1, 1), bands, source)
    return 1 / np.sum(to_metal[-contact_nm:] * potential[-contact_nm:])


def measure(gaps_nm, contact_nm, s_channel, s_contact, r_contact):
    return np.array([device_resistance(int(g), contact_nm, s_channel,
                                       s_contact, r_contact) for g in gaps_nm])


def fit(gaps_nm, resistance):
    slope, intercept = np.polyfit(np.asarray(gaps_nm) * 1e-3, resistance, 1)
    return slope, intercept


def contact_formula(contact_nm, s_contact, r_contact):
    t = np.sqrt(r_contact / s_contact)
    return np.sqrt(r_contact * s_contact) / np.tanh(contact_nm * 1e-3 / t)


# Worked example
S = 20000.0
offset_nm = 50
T_nm = 75.0
r_true = S * (T_nm * 1e-3)**2
drawn = np.array([100, 200, 300, 500, 800])
made = drawn - offset_nm
contact_drawn = 1000
contact_made = contact_drawn + offset_nm
width_um = 5.0
shift = S * offset_nm * 1e-3 / 2

data = measure(made, contact_made, S, S, r_true)
slope, intercept = fit(drawn, data)
slope_made, intercept_made = fit(made, data)
C_true = contact_formula(contact_made, S, r_true)
C_ext = intercept / 2
T_ext_nm = C_ext / slope * 1e3
r_ext = C_ext**2 / slope
assert abs(intercept_made / 2 - C_true) < 0.2
assert abs(slope / S - 1) < 1e-6
assert abs((C_true - C_ext) - shift) < 0.2
assert abs((T_nm - T_ext_nm) - offset_nm / 2) < 0.02
assert abs(r_ext / r_true - ((C_true - shift) / C_true)**2) < 1e-3

# Only the channel sheet resistance sets the error; that under the metal stays at S.
errors_by_sheet = {}
for s_channel in (10000.0, 40000.0):
    values = measure(made, contact_made, s_channel, S, r_true)
    error = fit(drawn, values)[1] / 2 - C_true
    errors_by_sheet[s_channel] = error
    assert abs(error + s_channel * offset_nm * 1e-3 / 2) < 0.5

# Short contacts: the offset also lengthens the contact.
short_drawn = 60
short_made = short_drawn + offset_nm
short_ext = fit(drawn, measure(made, short_made, S, S, r_true))[1] / 2
C_short_made = contact_formula(short_made, S, r_true)
C_short_drawn = contact_formula(short_drawn, S, r_true)
assert abs(C_short_made - short_ext - shift) < 0.5
assert C_short_drawn - short_ext > 1.5 * shift

# A proportional gap error alters the slope and not the intercept.
scaled = drawn * 9 // 10
scaled_slope, scaled_intercept = fit(drawn, measure(scaled, contact_drawn, S, S, r_true))
assert abs(scaled_slope / S - 0.9) < 1e-5
assert abs(scaled_intercept / 2 - C_true) < 0.2

# A very good contact gives a negative extracted value.
T_good_nm = 20.0
r_good = S * (T_good_nm * 1e-3)**2
C_good = contact_formula(contact_made, S, r_good)
C_good_ext = fit(drawn, measure(made, contact_made, S, S, r_good))[1] / 2
assert C_good_ext < 0 and abs(C_good - C_good_ext - shift) < 0.5

# A structure with no offset but a better contact gives the same data.
r_twin = S * ((T_nm - offset_nm / 2) * 1e-3)**2
twin = measure(drawn, contact_drawn, S, S, r_twin)
twin_difference = np.max(np.abs(twin - data))
assert twin_difference < 0.2

# Random scatter: linear propagation against repeated simulated fits.
gap_scatter_nm = 5.0
sheet_scatter = 0.05
design = np.column_stack([np.ones(len(drawn)), drawn * 1e-3])
weights = np.linalg.pinv(design)[0]
std_gap = S * gap_scatter_nm * 1e-3 * np.linalg.norm(weights) / 2
std_sheet = S * sheet_scatter * np.linalg.norm(weights * made * 1e-3) / 2
rng = np.random.default_rng(4)
noise = rng.normal(size=(len(drawn), 20000))
length = made[:, None] * 1e-3
trial_gap = 2 * C_true + S * (length + gap_scatter_nm * 1e-3 * noise)
trial_sheet = 2 * C_true + S * (1 + sheet_scatter * noise) * length
for trial, predicted in ((trial_gap, std_gap), (trial_sheet, std_sheet)):
    simulated = np.std(np.polyfit(drawn * 1e-3, trial, 1)[1] / 2)
    assert abs(simulated / predicted - 1) < 0.03

# Ballistic resistance with Fermi-Dirac statistics, two valleys, rough mass.
temperature = 300.0
density = 1e17  # per m2
mass_ratio = 0.5
mass = mass_ratio * m_e
valleys = 2
kT = k * temperature
states = 2 * valleys * mass / (2 * np.pi * hbar**2)
eta = np.log(np.expm1(density / (states * kT)))
mode_scale = valleys * np.sqrt(2 * mass * kT) / (np.pi * hbar)
# Substitution energy = kT*u**2 removes the square-root endpoint.
average = quad(lambda u: 2 * u**2 / (4 * np.cosh((u**2 - eta) / 2)**2), 0, 8)[0]
polylog = float(mp.re(-mp.polylog(0.5, -mp.exp(eta)))) * np.sqrt(np.pi) / 2
assert abs(average / polylog - 1) < 1e-6
ballistic = h / (2 * e**2) / (mode_scale * average) * 1e6  # ohm um
free_path_nm = ballistic / S * 1e3
mobility = 1 / (e * density * S) * 1e4

# Bias, heat, electrostatics and metal for the same device.
bias = 0.05
oxide_nm = 10.0
oxide_eps = 3.9
channel_eps = 6.0
channel_nm = 0.65
overdrive = e * density * oxide_nm * 1e-9 / (oxide_eps * epsilon_0)
oxide_field = overdrive / (oxide_nm * 1e-7) / 1e6
density_drop = bias / (2 * overdrive)
current = bias / data[0]  # A per um, shortest gap
channel_field = current * S * 1e4  # V/cm
velocity = mobility * channel_field
saturation = 3e6
oxide_conductivity = 1.4
boundary_conductance = 1.5e7
heat_flux = current * 1e6 * bias / (made[0] * 1e-9)
heating = heat_flux * (oxide_nm * 1e-9 / oxide_conductivity + 1 / boundary_conductance)
reach_nm = np.sqrt(channel_eps / oxide_eps * channel_nm * oxide_nm)
metal_sheet = 1.0
finger = metal_sheet * width_um / (contact_made * 1e-3) * width_um
width_error_nm = 50.0

print(f"Sheet resistance: {S:.0f} ohm per square; gap offset: {offset_nm} nm")
print(f"True transfer length: {T_nm:.0f} nm")
print(f"Contact length drawn, made: {contact_drawn}, {contact_made} nm")
print(f"Channel width: {width_um:.0f} um")
for d_gap, m_gap, value in zip(drawn, made, data):
    print(f"Gap drawn {d_gap} nm, made {m_gap} nm: R = {value:.1f} ohm um")
print(f"Fitted slope: {slope:.1f} ohm per square")
print(f"Intercept, drawn gaps: {intercept:.1f} ohm um")
print(f"Intercept, made gaps: {intercept_made:.1f} ohm um")
print(f"True contact resistance: {C_true:.1f} ohm um")
print(f"Extracted contact resistance: {C_ext:.1f} ohm um")
print(f"Underestimate, network: {C_true - C_ext:.1f} ohm um")
print(f"Underestimate, formula: {shift:.1f} ohm um")
print(f"Relative underestimate: {100 * (1 - C_ext / C_true):.1f} %")
print(f"Extracted transfer length: {T_ext_nm:.1f} nm")
print(f"True contact resistivity: {r_true * 1e-8:.3e} ohm cm2")
print(f"Extracted contact resistivity: {r_ext * 1e-8:.3e} ohm cm2")
for s_channel, error in errors_by_sheet.items():
    print(f"Error with channel sheet {s_channel:.0f} ohm: {error:.1f} ohm um")
print(f"Short contact drawn, made: {short_drawn}, {short_made} nm")
print(f"Short contact, true as drawn: {C_short_drawn:.1f} ohm um")
print(f"Short contact, true as made: {C_short_made:.1f} ohm um")
print(f"Short contact, extracted: {short_ext:.1f} ohm um")
print(f"Gaps 10 % short: slope {scaled_slope:.1f} ohm per square")
print(f"Gaps 10 % short: contact {scaled_intercept / 2:.1f} ohm um")
print(f"Good contact, transfer length: {T_good_nm:.0f} nm")
print(f"Good contact true, extracted: {C_good:.1f}, {C_good_ext:.1f} ohm um")
print(f"Twin structure, largest data difference: {twin_difference:.3f} ohm um")
print(f"Gap scatter {gap_scatter_nm:.0f} nm: contact std {std_gap:.0f} ohm um")
print(f"Sheet scatter {100 * sheet_scatter:.0f} %: contact std {std_sheet:.0f} ohm um")
print(f"Width error {width_error_nm:.0f} nm: {width_error_nm / width_um / 10:.1f} % of R")
print(f"Metal sheet {metal_sheet:.0f} ohm: long-contact finger at most {finger:.0f} ohm um")
print(f"Density: {density * 1e-4:.1e} per cm2; temperature: {temperature:.0f} K")
print(f"Mobility: {mobility:.1f} cm2/Vs; mass: {mass_ratio} electron masses")
print(f"Fermi level above band edge: {eta * kT / e * 1e3:.1f} meV")
print(f"Thermal energy: {kT / e * 1e3:.1f} meV")
print(f"Ballistic resistance between ideal reservoirs: {ballistic:.1f} ohm um")
print(f"Backscattering mean free path: {free_path_nm:.1f} nm")
print(f"Drain bias: {bias * 1e3:.0f} mV; oxide thickness: {oxide_nm:.0f} nm")
print(f"Gate overdrive: {overdrive:.2f} V; oxide field: {oxide_field:.1f} MV/cm")
print(f"Mean density drop from drain bias: {100 * density_drop:.2f} %")
print(f"Channel field, shortest gap: {channel_field / 1e6:.4f} MV/cm")
print(f"Velocity over rough saturation value: {100 * velocity / saturation:.1f} %")
print(f"Self-heating, shortest gap, upper estimate: {heating:.1f} K")
print(f"Electrostatic reach of a contact: {reach_nm:.1f} nm")
print("tests ok")
```

It prints:

```
Sheet resistance: 20000 ohm per square; gap offset: 50 nm
True transfer length: 75 nm
Contact length drawn, made: 1000, 1050 nm
Channel width: 5 um
Gap drawn 100 nm, made 50 nm: R = 4000.1 ohm um
Gap drawn 200 nm, made 150 nm: R = 6000.1 ohm um
Gap drawn 300 nm, made 250 nm: R = 8000.1 ohm um
Gap drawn 500 nm, made 450 nm: R = 12000.1 ohm um
Gap drawn 800 nm, made 750 nm: R = 18000.1 ohm um
Fitted slope: 20000.0 ohm per square
Intercept, drawn gaps: 2000.1 ohm um
Intercept, made gaps: 3000.1 ohm um
True contact resistance: 1500.0 ohm um
Extracted contact resistance: 1000.0 ohm um
Underestimate, network: 500.0 ohm um
Underestimate, formula: 500.0 ohm um
Relative underestimate: 33.3 %
Extracted transfer length: 50.0 nm
True contact resistivity: 1.125e-06 ohm cm2
Extracted contact resistivity: 5.000e-07 ohm cm2
Error with channel sheet 10000 ohm: -250.0 ohm um
Error with channel sheet 40000 ohm: -1000.0 ohm um
Short contact drawn, made: 60, 110 nm
Short contact, true as drawn: 2258.9 ohm um
Short contact, true as made: 1668.6 ohm um
Short contact, extracted: 1168.7 ohm um
Gaps 10 % short: slope 18000.0 ohm per square
Gaps 10 % short: contact 1500.0 ohm um
Good contact, transfer length: 20 nm
Good contact true, extracted: 400.0, -99.9 ohm um
Twin structure, largest data difference: 0.033 ohm um
Gap scatter 5 nm: contact std 41 ohm um
Sheet scatter 5 %: contact std 130 ohm um
Width error 50 nm: 1.0 % of R
Metal sheet 1 ohm: long-contact finger at most 24 ohm um
Density: 1.0e+13 per cm2; temperature: 300 K
Mobility: 31.2 cm2/Vs; mass: 0.5 electron masses
Fermi level above band edge: 10.9 meV
Thermal energy: 25.9 meV
Ballistic resistance between ideal reservoirs: 50.7 ohm um
Backscattering mean free path: 2.5 nm
Drain bias: 50 mV; oxide thickness: 10 nm
Gate overdrive: 4.64 V; oxide field: 4.6 MV/cm
Mean density drop from drain bias: 0.54 %
Channel field, shortest gap: 0.0025 MV/cm
Velocity over rough saturation value: 2.6 %
Self-heating, shortest gap, upper estimate: 0.9 K
Electrostatic reach of a contact: 3.2 nm
tests ok
```
